# Conducting channels of a parabolic wire in a perpendicular magnetic field

## Problem

An electron of effective mass \(m\) moves in the \(xy\) plane. It is free along \(x\) and confined across the wire by \(V(y)=\tfrac12 m\omega_0^2y^2\), with \(\omega_0>0\). A uniform magnetic field \(B\) points along \(z\).

Use atomic units, \(\hbar=e=m_e=1\), in which the electron has charge \(-1\) and the cyclotron frequency is \(\omega_c=B/m\). Neglect interactions between electrons and the Zeeman splitting of the two spin states.

(a) Find the energies \(E_n(k)\) for motion with wave number \(k\) along the wire. Read off the subband spacing and the mass that describes the curvature of a subband.

(b) Find the mean position and mean velocity of each state.

(c) The wire joins two reservoirs through reflectionless contacts. The temperature is zero, and the reservoirs hold the Fermi energy \(E_F>0\) fixed as \(B\) changes. Find the number \(N\) of conducting channels per spin and the linear conductance.

(d) For \(m=0.07\) (in units of the electron mass), \(\hbar\omega_0=0.002\) eV and \(E_F=0.012\) eV, find the fields at which \(N\) changes. Describe the states at the Fermi energy when \(\hbar\omega_c=0.003\) eV.

## Hints

1. Choose a vector potential that does not depend on \(x\). The wave function is then a plane wave along \(x\) times a function of \(y\).
2. The field and the confinement both give terms quadratic in \(y\). Combine them before completing the square, and keep the term that is left over.
3. The velocity along the wire is not \(p_x/m\) when a vector potential is present.
4. A channel carries electrons to the right at the Fermi energy if its subband crosses \(E_F\) with positive slope. Ask which subbands do so.
5. For the current, change the integration variable from \(k\) to energy.

## Solution

### (a) Subbands

Take \(\mathbf A=(-By,0,0)\). Its curl has the \(z\) component \(\partial_xA_y-\partial_yA_x=B\), as required. For charge \(-1\) the kinetic momentum is \(\mathbf p+\mathbf A\), so

\[
H=\frac{(p_x-By)^2}{2m}+\frac{p_y^2}{2m}+\frac12m\omega_0^2y^2 .
\]

Since \(x\) does not appear in \(H\), we may write \(\psi=e^{ikx}\varphi(y)\) and replace \(p_x\) by \(k\). With \(B=m\omega_c\), the terms without \(p_y\) form an effective potential for the motion across the wire:

\[
\begin{aligned}
U_k(y)&=\frac{(k-m\omega_cy)^2}{2m}+\frac12m\omega_0^2y^2\\
&=\frac{k^2}{2m}-\omega_cky+\frac12m(\omega_0^2+\omega_c^2)y^2 .
\end{aligned}
\]

Define

\[
\Omega=\sqrt{\omega_0^2+\omega_c^2},\qquad
y_k=\frac{\omega_ck}{m\Omega^2}.
\]

Then \(\tfrac12m\Omega^2(y-y_k)^2\) reproduces the quadratic and linear terms, but it also contains the constant \(\tfrac12m\Omega^2y_k^2=\omega_c^2k^2/(2m\Omega^2)\). Subtracting that constant gives

\[
\begin{aligned}
U_k(y)&=\frac12m\Omega^2(y-y_k)^2+\frac{k^2}{2m}\left(1-\frac{\omega_c^2}{\Omega^2}\right)\\
&=\frac12m\Omega^2(y-y_k)^2+\frac{k^2}{2m}\frac{\omega_0^2}{\Omega^2}.
\end{aligned}
\]

The first term, together with \(p_y^2/2m\), is a harmonic oscillator of frequency \(\Omega\) centred at \(y_k\). Its levels do not depend on where the centre lies. Therefore

\[
E_n(k)=\left(n+\frac12\right)\Omega+\frac{k^2}{2M},\qquad n=0,1,2,\ldots,
\]

\[
M=m\frac{\Omega^2}{\omega_0^2}=m\left(1+\frac{\omega_c^2}{\omega_0^2}\right).
\]

The spacing, with \(\hbar\) restored, is \(\hbar\sqrt{\omega_0^2+\omega_c^2}\). The curvature mass is larger than \(m\) by the factor \(1+\omega_c^2/\omega_0^2\). The mass in the Hamiltonian is still \(m\); \(M\) describes how the energy changes with \(k\) when the orbit is free to shift sideways.

### (b) Position and velocity

The oscillator state is centred at \(y_k\), so \(\langle y\rangle=y_k\). The velocity operator is \(i[H,x]=(p_x-By)/m\), and its mean is

\[
\langle v_x\rangle=\frac km-\omega_cy_k
=\frac km\left(1-\frac{\omega_c^2}{\Omega^2}\right)
=\frac kM=\frac{dE_n}{dk}.
\]

For \(B>0\), electrons moving to the right are displaced towards positive \(y\), and electrons moving to the left towards negative \(y\). The forces explain this. The magnetic force on an electron moving along \(+x\) is \(+B\langle v_x\rangle\) in the \(y\) direction, and the mean confining force is \(-m\omega_0^2y_k\). They balance:

\[
B\langle v_x\rangle=m\omega_c\,\frac{k\omega_0^2}{m\Omega^2}=m\omega_0^2y_k .
\]

### (c) Channels and conductance

Each subband is a parabola with its minimum \((n+\tfrac12)\Omega\) at \(k=0\). If the minimum lies below \(E_F\), the subband crosses \(E_F\) once with positive velocity, at

\[
k_n=\sqrt{2M\left[E_F-\left(n+\tfrac12\right)\Omega\right]},
\]

and once with negative velocity, at \(-k_n\). If the minimum lies above \(E_F\), there is no crossing. The conducting channels are thus the integers \(n\ge0\) that satisfy

\[
n<\frac{E_F}{\Omega}-\frac12 .
\]

The right-hand side is greater than \(-\tfrac12\), because \(E_F>0\). The number of non-negative integers strictly below it is the value rounded up to an integer:

\[
N(B)=\left\lceil\frac{E_F}{\Omega}-\frac12\right\rceil .
\]

For the current, let the left reservoir fill right-moving states up to \(\mu_L\) and the right reservoir fill left-moving states up to \(\mu_R<\mu_L\). Below \(\mu_R\) the contributions of \(k\) and \(-k\) cancel. What remains, per spin and per channel, is the particle current

\[
\int\frac{dk}{2\pi}\,\frac{dE_n}{dk}=\int_{\mu_R}^{\mu_L}\frac{dE}{2\pi}=\frac{\mu_L-\mu_R}{2\pi},
\]

provided that no subband minimum lies in the window. The mass \(M\) has dropped out: a heavier band has slower electrons, but more states per unit energy in the same proportion. Two spins and \(N\) channels give, in ordinary units,

\[
G=\frac{2e^2}{h}N(B).
\]

The field changes \(G\) through \(N\) alone. When a subband minimum coincides with \(E_F\), any small bias window around \(E_F\) contains that minimum, and the derivation of a linear conductance fails.

Since \(\Omega\) grows with \(B\), \(N\) never increases with \(B>0\). Subband \(n\) empties when \((n+\tfrac12)\Omega=E_F\), that is, at

\[
\omega_c^{(n)}=\sqrt{\left(\frac{E_F}{n+1/2}\right)^2-\omega_0^2},
\]

if it was occupied at zero field.

Two limits show how the field acts. For \(\omega_c\ll\omega_0\), \(\Omega\approx\omega_0+\omega_c^2/(2\omega_0)\), so the spacing changes only at second order in \(B\). For \(\omega_c\gg\omega_0\), \(\Omega\approx\omega_c\): the subband minima approach the Landau levels of an unconfined plane, and \(M\approx m\omega_c^2/\omega_0^2\) becomes large. The bands are then nearly flat in \(k\), yet each one that crosses \(E_F\) still contributes \(2e^2/h\).

### (d) Numbers

At zero field \(E_F/(\hbar\Omega)=0.012/0.002=6\), and \(N=\lceil5.5\rceil=6\). As an example of a threshold, subband \(n=2\) empties when \(\hbar\Omega=0.012/2.5=0.0048\) eV, so

\[
\hbar\omega_c=\sqrt{0.0048^2-0.002^2}\ \text{eV}=0.00436\ \text{eV}.
\]

With \(B=m\omega_c\) converted to tesla, this is 2.64 T. The full list is:

| Subband emptied | \(\hbar\omega_c\) (eV) | \(B\) (T) | \(N\) just above |
|---|---|---|---|
| 5 | 0.00087 | 0.53 | 5 |
| 4 | 0.00176 | 1.07 | 4 |
| 3 | 0.00278 | 1.68 | 3 |
| 2 | 0.00436 | 2.64 | 2 |
| 1 | 0.00775 | 4.68 | 1 |
| 0 | 0.02392 | 14.46 | 0 |

The plateau with one channel is by far the longest. To empty subband 1 the spacing must reach \(E_F/1.5\), but to empty subband 0 it must reach \(2E_F\), three times as much. Beyond the last threshold even the lowest minimum lies above \(E_F\), and the wire does not conduct in this model. The neglected Zeeman term splits each threshold in two. With \(|g|=0.44\), the bare value for GaAs, the last one becomes a pair at about 14.2 and 14.7 T, with \(G=e^2/h\) between them.

At \(\hbar\omega_c=0.003\) eV,

\[
\hbar\Omega=\sqrt{0.002^2+0.003^2}\ \text{eV}=0.003606\ \text{eV},
\]

\[
\frac Mm=1+\left(\frac{0.003}{0.002}\right)^2=3.25 .
\]

The minima are at 0.00180, 0.00541 and 0.00901 eV. The next, at 0.01262 eV, is above \(E_F\). Hence \(N=3\) and \(G=3\times2e^2/h\).

The formula for \(k_n\), evaluated in atomic units and converted, gives 0.02468, 0.01984 and 0.01335 Å\(^{-1}\) for \(n=0,1,2\). The oscillator length \(\ell=1/\sqrt{m\Omega}\) is 173.8 Å. Since \(y_k=(\omega_c/\Omega)k\ell^2\), the right-moving state at \(E_F\) in subband 0 is centred at

\[
\frac{0.003}{0.003606}\times0.02468\times(173.8)^2\ \text{Å}\approx620\ \text{Å}.
\]

For \(n=1\) and \(n=2\) the displacements are 498 and 335 Å. The left-moving partners sit at the opposite positions.

For \(n=0\) the transverse functions are Gaussians, and two of them centred at \(\pm a\) have overlap \(e^{-a^2/\ell^2}\). Here \(a/\ell=620/173.8=3.57\), and the overlap is about \(3\times10^{-6}\). A weak disturbance that depends on \(x\) alone has its matrix element between these two states reduced by this factor, so to first order it hardly scatters an electron from one of them into the other. The factor applies to this pair only. An electron in subband 0 can also be reversed into the left-moving states of subbands 1 and 2; these are centred nearer to it, at \(-498\) and \(-335\) Å, and are wider, so their overlaps with it are larger, about \(1.5\times10^{-4}\) and \(5.6\times10^{-3}\). The upper subbands are far less protected: the right- and left-moving states of subband 2 have an overlap of about 0.33, so at this field backscattering within that subband is reduced only modestly.

## Variation 1: a uniform force across the wire

Add \(fy\) to the potential, with \(E_F\) still measured from the original zero of energy. Completing the square in the confinement gives

\[
\frac12m\omega_0^2y^2+fy=\frac12m\omega_0^2y'^2-\frac{f^2}{2m\omega_0^2},\qquad y'=y+\frac{f}{m\omega_0^2}.
\]

In the kinetic term \(k-By=k+k_f-By'\), where \(k_f=Bf/(m\omega_0^2)=\omega_cf/\omega_0^2\). The earlier solution applies with \(k\) replaced by \(k+k_f\):

\[
E_n(k)=\left(n+\frac12\right)\Omega+\frac{(k+k_f)^2}{2M}-\frac{f^2}{2m\omega_0^2}.
\]

The spacing and \(M\) are unchanged. The parabolas move sideways, which does not affect the number of crossings, and downwards, which can increase it:

\[
N=\left\lceil\frac{E_F+f^2/(2m\omega_0^2)}{\Omega}-\frac12\right\rceil .
\]

The velocity is \((k+k_f)/M\), so the state \(k=0\) now moves if \(B\) and \(f\) are both non-zero. In equilibrium the filled states are symmetric about \(-k_f\), and the net current is zero.

## Variation 2: fixed density instead of fixed Fermi energy

Suppose the number of electrons per unit length, \(\rho\), is held fixed. Each channel fills the interval from \(-k_n\) to \(k_n\) for two spins, so

\[
\rho=2\sum_{n<N}\frac{2k_n}{2\pi}=\frac2\pi\sqrt{2M}\sum_{n<N}\sqrt{E_F-\left(n+\tfrac12\right)\Omega}.
\]

Subband 1 empties when \(E_F=\tfrac32\Omega\). Then only \(n=0\) contributes, with \(E_F-\tfrac12\Omega=\Omega\). Using \(M=m\Omega^2/\omega_0^2\),

\[
\rho=\frac{2\sqrt{2m}}{\pi\omega_0}\,\Omega^{3/2}
\quad\Longrightarrow\quad
\Omega=\left(\frac{\pi^2\rho^2\omega_0^2}{8m}\right)^{1/3}.
\]

For a number, fix \(\rho\) at its value in the example with \(\hbar\omega_c=0.003\) eV, where \(E_F/\Omega=3.328\). There the density is the same prefactor times \(\Omega^{3/2}\) times

\[
\sqrt{2.828}+\sqrt{1.828}+\sqrt{0.828}=3.94 .
\]

Equating the two densities gives \(\hbar\Omega=0.003606\times3.94^{2/3}\ \text{eV}\approx0.0090\) eV, compared with 0.0080 eV at fixed \(E_F\). The Fermi energy has risen to \(1.5\times0.0090\approx0.0135\) eV, which delays the threshold.

The last channel behaves differently. With \(\rho>0\) some subband must be occupied, so \(E_F\) stays above \(\tfrac12\Omega\) and \(N\) cannot fall to zero. The loss of all conduction at 14.46 T is therefore a consequence of holding \(E_F\) fixed. Both conditions are idealizations. A two-dimensional reservoir in the same field has Landau levels of its own. With this mass and a zero-field Fermi energy of 0.012 eV it reaches filling factor 2 at about 7.3 T, and at fixed density its Fermi level moves with \(B\). The high-field thresholds of a real device therefore depend on its contacts and electrostatics.

Numerical values quoted here were computed with a short program.
